# Steady Kink Speed for Reversible, Strictly Alternating Metal and Chalcogen Attachment: verification in Python

```python
"""
Result under test: a kink that takes metal (M) and chalcogen (X) units in strict
alternation, with reversible steps, has the steady mean speed
    v = L (aM aX - bM bX) / (aM + aX + bM + bX),
which is zero exactly when aM aX = bM bX.
aM, aX: attachment rates; bM, bX: detachment rates; L: length per M + X.
State 0: metal is next. State 1: chalcogen is next.
Independent road: master equation on a long chain of kink positions, and
numerical steady states of explicit lists of moves.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, null_space
from scipy.optimize import brentq


# ---------- derived formulas ----------
def cycle_rate(aM, aX, bM, bX):
    return (aM * aX - bM * bX) / (aM + aX + bM + bX)


def variance_rate(aM, aX, bM, bX):
    J = cycle_rate(aM, aX, bM, bX)
    return (aM * aX + bM * bX - 2 * J**2) / (aM + aX + bM + bX)


# ---------- independent numerical tools ----------
def chain_generator(rates, sites):
    """Positions 0..sites-1 with closed ends; even sites wait for metal."""
    aM, aX, bM, bX = rates
    G = np.zeros((sites, sites))
    for k in range(sites):
        up, down = (aM, bX) if k % 2 == 0 else (aX, bM)
        if k + 1 < sites:
            G[k + 1, k] += up
            G[k, k] -= up
        if k > 0:
            G[k - 1, k] += down
            G[k, k] -= down
    return G


def chain_moments(rates, time, metal_share):
    """Mean and variance of position (units of L), and weight of state 0."""
    half = 120
    prob = expm(chain_generator(rates, 2 * half + 1) * time)[:, half]
    assert prob[:4].sum() + prob[-4:].sum() < 1e-12
    k = np.arange(-half, half + 1)
    x = np.floor(k / 2) + metal_share * (k % 2)
    mean = prob @ x
    return mean, prob @ (x - mean)**2, prob[k % 2 == 0].sum()


def chain_slopes(rates, metal_share):
    """Late-time growth rates of mean and variance."""
    total = sum(rates)
    t1, t2 = 35 / total, 55 / total
    m1, s1, _ = chain_moments(rates, t1, metal_share)
    m2, s2, _ = chain_moments(rates, t2, metal_share)
    return (m2 - m1) / (t2 - t1), (s2 - s1) / (t2 - t1)


def steady(n, moves):
    """Steady occupations for a list of moves (from, to, rate)."""
    G = np.zeros((n, n))
    for i, j, rate in moves:
        G[j, i] += rate
        G[i, i] -= rate
    G /= np.abs(G).max()
    G[-1] = 1.0
    rhs = np.zeros(n)
    rhs[-1] = 1.0
    return np.linalg.solve(G, rhs)


def basic_moves(aM, aX, bM, bX):
    return [(0, 1, aM), (1, 0, bM), (1, 0, aX), (0, 1, bX)]


def numerical_cycle_rate(rates):
    p = steady(2, basic_moves(*rates))
    return rates[0] * p[0] - rates[2] * p[1]


# ---------- tests of the general result ----------
rng = np.random.default_rng(7)
equal_products = (2.0, 6.0, 3.0, 4.0)
equal_sums = (1.0, 5.0, 3.0, 3.0)
no_detachment = (2.0, 6.0, 0.0, 0.0)
cases = [equal_products, equal_sums, no_detachment]
cases += [tuple(np.exp(rng.uniform(-1.5, 1.5, 4))) for _ in range(4)]
worst = 0.0
for rates in cases:
    for share in (0.5, 0.2):
        drift, spread = chain_slopes(rates, share)
        err = max(abs(drift - cycle_rate(*rates)),
                  abs(spread - variance_rate(*rates))) / sum(rates)
        worst = max(worst, err)
assert worst < 1e-8
drift_products, spread_products = chain_slopes(equal_products, 0.5)
drift_sums, _ = chain_slopes(equal_sums, 0.5)
assert abs(drift_products) < 1e-8 and spread_products > 0.1
assert abs(drift_sums) > 0.1
drift_free, _ = chain_slopes(no_detachment, 0.5)
assert abs(1 / drift_free - (1 / 2.0 + 1 / 6.0)) < 1e-7

# relaxation to the steady occupations, starting in state 0
for rates in cases:
    aM, aX, bM, bX = rates
    S = sum(rates)
    p0 = (aX + bM) / S
    weight0 = chain_moments(rates, 1 / S, 0.5)[2]
    assert abs(weight0 - (p0 + (1 - p0) * np.exp(-1))) < 1e-9

# closed edge: equilibrium weight ratio per added M + X
for rates in (equal_products, equal_sums, cases[-1]):
    w = null_space(chain_generator(rates, 9))[:, 0]
    ratio = rates[0] * rates[1] / (rates[2] * rates[3])
    assert np.allclose(w[2:] / w[:-2], ratio, rtol=1e-8)

# ---------- worked example: round model parameters ----------
kB = const.k / const.e                 # eV/K
T = 1050.0                             # K
L = 0.32                               # nm
row = L * np.sqrt(3) / 2               # nm, height of one added row
spacing = 10.0                         # nm between kinks
PM, PX = 1e-3, 0.1                     # Torr
cM, cX = 4e6, 2e5                      # attachment per second per Torr
EM, EX = 2.1, 1.9                      # eV, detachment energies
nu = 1e13                              # 1/s, attempt rate
E_wrong = 1.2                          # eV, binding of a misplaced unit
carrier_mass = 144.0                   # u, metal-carrying gas molecule


def example_rates(temp=T, p_metal=PM, shift=0.0):
    return (cM * p_metal, cX * PX,
            nu * np.exp(-(EM + shift) / (kB * temp)),
            nu * np.exp(-(EX + shift) / (kB * temp)))


rates = example_rates()
aM, aX, bM, bX = rates
S = sum(rates)
J = cycle_rate(*rates)
v = L * J
p = steady(2, basic_moves(*rates))
assert np.allclose(p, [(aX + bM) / S, (aM + bX) / S], rtol=1e-9)
assert abs((aM * p[0] - bM * p[1]) - (aX * p[1] - bX * p[0])) < 1e-8 * J
drift, _ = chain_slopes(tuple(r / 1e3 for r in rates), 0.5)   # per ms
assert abs(drift * 1e3 / J - 1) < 1e-7
W = kB * T * np.log(aM * aX / (bM * bX))
v_from_W = L * bM * bX / S * np.expm1(W / (kB * T))
assert abs(v_from_W / (L * numerical_cycle_rate(rates)) - 1) < 1e-9
fast_X = numerical_cycle_rate((aM, 1e10, bM, bX))
assert abs(fast_X / aM - 1) < 1e-5

# stopping pressure and stopping temperature
P_stop = bM * bX / (cM * cX * PX)
P_root = brentq(lambda q: numerical_cycle_rate(example_rates(p_metal=q)),
                1e-6, 1e-2, xtol=1e-15)
assert abs(P_root / P_stop - 1) < 1e-6
T_stop = (EM + EX) / (kB * np.log(nu**2 / (aM * aX)))
T_root = brentq(lambda q: numerical_cycle_rate(example_rates(temp=q)),
                900.0, 1300.0)
assert abs(T_root - T_stop) < 1e-5
balanced = example_rates(p_metal=P_stop)
pb = steady(2, basic_moves(*balanced))
gross = balanced[0] * pb[0]
assert abs(gross / (balanced[2] * pb[1]) - 1) < 1e-8
spread_1s = L * np.sqrt(variance_rate(*balanced))
_, chain_spread = chain_slopes(tuple(r / 1e3 for r in balanced), 0.5)
assert abs(L * np.sqrt(chain_spread * 1e3) / spread_1s - 1) < 1e-7

# edge speed: count the kinks that pass a fixed point
v_edge = v * row / spacing
long_time = 100.0
starts = -(np.arange(20000) + 0.5) * spacing
passed = np.count_nonzero(starts + v * long_time > 0)
assert passed < len(starts)
assert abs(passed * row / long_time / v_edge - 1) < 1e-3

# ---------- neglected effects ----------
# chalcogen pair as two single atoms, same free energy for the whole cycle
back = np.sqrt(aX * bX)
p3 = steady(3, [(0, 1, aM), (1, 0, bM), (1, 2, aX), (2, 1, back),
                (2, 0, aX), (0, 2, back)])
v_split = L * (aM * p3[0] - bM * p3[1])


# misplaced units block the kink until they leave
def blocked_speed(leave):
    q = steady(4, basic_moves(*rates) + [(1, 2, aM), (2, 1, leave),
                                         (0, 3, aX), (3, 0, leave)])
    return L * (aM * q[0] - bM * q[1])


leave = nu * np.exp(-E_wrong / (kB * T))
block_load = aM * (aM + bX) + aX * (aX + bM)
v_block = L * (aM * aX - bM * bX) / (S + block_load / leave)
assert abs(blocked_speed(leave) / v_block - 1) < 1e-8
leave_10 = 9 * block_load / S
E_10 = kB * T * np.log(nu / leave_10)
assert abs(blocked_speed(nu * np.exp(-E_10 / (kB * T))) / v - 0.9) < 1e-8

# gas supply of metal: impingement from kinetic theory
mass = carrier_mass * const.atomic_mass
pressure = PM * const.torr
impinge = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
integral = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                0, np.inf)[0]
density = pressure / (const.k * T)
assert abs(density * np.sqrt(const.k * T / mass) * integral / impinge - 1) < 1e-8
impinge_nm = impinge * 1e-18
strip = J / spacing / impinge_nm

v_hot = L * numerical_cycle_rate(example_rates(temp=T + 10))
v_weak = L * numerical_cycle_rate(example_rates(shift=-0.1))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("largest scaled error, chain against formulas", worst, "", 2)
print("test rates (aM, aX, bM, bX), equal products:", equal_products)
print(f"  chain drift: {drift_products:.6f} units per time")
print(f"  chain variance rate: {spread_products:.6f} units^2 per time")
print("test rates (aM, aX, bM, bX), equal sums:", equal_sums)
print(f"  chain drift: {drift_sums:.6f} units per time")
show("temperature", T, "K")
show("thermal energy", kB * T, "eV")
show("repeat length L", L, "nm")
show("row height", row, "nm")
show("kink spacing", spacing, "nm")
show("metal precursor pressure", PM, "Torr")
show("chalcogen precursor pressure", PX, "Torr")
show("metal attachment coefficient", cM, "1/(s Torr)")
show("chalcogen attachment coefficient", cX, "1/(s Torr)")
show("metal detachment energy", EM, "eV")
show("chalcogen detachment energy", EX, "eV")
show("attempt rate", nu, "1/s")
show("aM", aM, "1/s")
show("aX", aX, "1/s")
show("bM", bM, "1/s")
show("bX", bX, "1/s")
show("rate sum S", S, "1/s")
show("forward product aM aX", aM * aX, "1/s^2")
show("backward product bM bX", bM * bX, "1/s^2")
show("occupation of state 0 (metal next)", p[0])
show("occupation of state 1 (chalcogen next)", p[1])
show("net cycle rate J", J, "1/s")
show("kink speed v", v, "nm/s")
show("kink speed v, converted", v * 10, "angstrom/s")
show("free energy released per formula unit W, if detachment reverses attachment", W, "eV")
show("edge speed", v_edge, "nm/s")
show("stopping metal pressure at 1050 K", P_stop, "Torr")
show("stopping temperature at the set pressures", T_stop, "K")
for q in (3e-5, 1e-4, 3e-4, 3e-3):
    speed = L * numerical_cycle_rate(example_rates(p_metal=q))
    show(f"speed at metal pressure {q:.0e} Torr", speed, "nm/s")
show("metal attachments at stopping pressure", gross, "1/s")
show("rms spread gained in 1 s at stopping pressure", spread_1s, "nm")
show("speed, chalcogen pair as two single atoms with equal detachment rates", v_split, "nm/s")
show("  ratio to v", v_split / v)
show("misplaced-unit binding energy", E_wrong, "eV")
show("relative speed loss by blocking", 1 - v_block / v, "", 3)
show("misplaced binding for 10 percent loss", E_10, "eV")
show("relaxation time 1/S", 1e3 / S, "ms")
show("travel time over one kink spacing", 1e3 * spacing / v, "ms")
show("metal carrier mass", carrier_mass, "u")
show("metal impingement", impinge_nm, "1/(nm^2 s)")
show("strip width whose metal impacts equal the net uptake", strip, "nm")
show("speed at 10 K higher temperature", v_hot, "nm/s")
show("speed with both energies 0.1 eV lower", v_weak, "nm/s")
print("done: every assertion held")
```

Printed output:

```
largest scaled error, chain against formulas: 1.9e-15
test rates (aM, aX, bM, bX), equal products: (2.0, 6.0, 3.0, 4.0)
  chain drift: 0.000000 units per time
  chain variance rate: 1.600000 units^2 per time
test rates (aM, aX, bM, bX), equal sums: (1.0, 5.0, 3.0, 3.0)
  chain drift: -0.333333 units per time
temperature: 1050 K
thermal energy: 0.09048 eV
repeat length L: 0.32 nm
row height: 0.2771 nm
kink spacing: 10 nm
metal precursor pressure: 0.001 Torr
chalcogen precursor pressure: 0.1 Torr
metal attachment coefficient: 4e+06 1/(s Torr)
chalcogen attachment coefficient: 2e+05 1/(s Torr)
metal detachment energy: 2.1 eV
chalcogen detachment energy: 1.9 eV
attempt rate: 1e+13 1/s
aM: 4000 1/s
aX: 2e+04 1/s
bM: 832.6 1/s
bX: 7593 1/s
rate sum S: 3.243e+04 1/s
forward product aM aX: 8e+07 1/s^2
backward product bM bX: 6.322e+06 1/s^2
occupation of state 0 (metal next): 0.6425
occupation of state 1 (chalcogen next): 0.3575
net cycle rate J: 2272 1/s
kink speed v: 727.1 nm/s
kink speed v, converted: 7271 angstrom/s
free energy released per formula unit W, if detachment reverses attachment: 0.2296 eV
edge speed: 20.15 nm/s
stopping metal pressure at 1050 K: 7.902e-05 Torr
stopping temperature at the set pressures: 1114 K
speed at metal pressure 3e-05 Torr: -43.96 nm/s
speed at metal pressure 1e-04 Torr: 18.63 nm/s
speed at metal pressure 3e-04 Torr: 191 nm/s
speed at metal pressure 3e-03 Torr: 1850 nm/s
metal attachments at stopping pressure: 229.1 1/s
rms spread gained in 1 s at stopping pressure: 6.712 nm
speed, chalcogen pair as two single atoms with equal detachment rates: 451.3 nm/s
  ratio to v: 0.6207
misplaced-unit binding energy: 1.2 eV
relative speed loss by blocking: 0.000821
misplaced binding for 10 percent loss: 1.644 eV
relaxation time 1/S: 0.03084 ms
travel time over one kink spacing: 13.75 ms
metal carrier mass: 144 u
metal impingement: 903.4 1/(nm^2 s)
strip width whose metal impacts equal the net uptake: 0.2515 nm
speed at 10 K higher temperature: 657 nm/s
speed with both energies 0.1 eV lower: 144.6 nm/s
done: every assertion held
```
